# Spreading Resistance of a Circular Contact on a Semiconductor: Two Derivations

When the resistance $R$ of a small circular contact has been measured on a doped semiconductor, one must decide whether to convert it directly to resistivity through $\rho=4aR$, where $a$ is the contact radius, or first to remove a contribution from the metal–semiconductor interface. The choice matters for assessing dopant activation, because the resistivity is next converted to a free-electron density. In the example worked below, direct conversion gives a density 39 % below the one put in. To make the decision one has to know what the relation $R=\rho/(4a)$ contains.

## The problem and its unique solution

Let a conductor of uniform, isotropic resistivity $\rho$ fill $z>0$. A perfectly conducting disc of radius $a$ lies on the surface, centred at the origin, and the semiconductor directly beneath it is at potential $V$. The rest of the surface is insulating. The return electrode is at infinity, at zero potential. Current $I$ is positive into the semiconductor.

In steady state the current density has no divergence, and Ohm's law is $\mathbf J=-\nabla\phi/\rho$. With uniform $\rho$ these give
$$\nabla^2\phi=0 .$$
The boundary conditions at $z=0$ are $\phi=V$ for $r<a$ and $\partial\phi/\partial z=0$ for $r>a$, with $\phi\to0$ far away.

One more condition is needed at the rim. Let $u$ be the difference of two solutions, so that $u=0$ on the disc. At a small distance $s$ from the rim the problem is locally two-dimensional. With the angle $\theta$ measured from the disc, the separated solutions are $s^\nu\sin\nu\theta$. The insulating side, $\theta=\pi$, requires $\cos\nu\pi=0$, so $\nu=\pm\tfrac12,\pm\tfrac32,\dots$. The field energy near the rim contains $\int s^{2\nu-2}\,s\,ds$, which is finite for positive $\nu$ and infinite for negative $\nu$. We require finite energy, which leaves $\nu\ge\tfrac12$.

Since $\nabla^2u=0$, the divergence theorem gives
$$\int|\nabla u|^2\,dV=\oint u\,\frac{\partial u}{\partial n}\,dA .$$
The disc contributes nothing because $u=0$, and the free surface nothing because $\partial u/\partial n=0$. At large distance $d$, $u$ falls at least as $1/d$ and its gradient as $1/d^2$, while the area grows as $d^2$, so that part vanishes as $1/d$. On a thin tube around the rim, $u\sim s^{1/2}$, the gradient is $\sim s^{-1/2}$ and the area is $\sim s$, so that part vanishes too. Hence $\nabla u=0$, and $u=0$. Any finite-energy potential that meets the stated conditions is therefore the solution, however it was found.

## First derivation: coordinates fitted to the disc

Introduce oblate spheroidal coordinates $\xi\ge0$ and $0\le\eta\le1$, with azimuth $\psi$:
$$r=a\sqrt{(1+\xi^2)(1-\eta^2)},\qquad z=a\xi\eta .$$
At $\xi=0$ we have $z=0$ and $r=a\sqrt{1-\eta^2}\le a$, which is the disc. At $\eta=0$ we have $z=0$ and $r=a\sqrt{1+\xi^2}\ge a$, which is the free surface. Each part of the boundary is thus a surface on which one coordinate is constant.

The derivatives are
$$\frac{\partial r}{\partial\xi}=a\xi\sqrt{\frac{1-\eta^2}{1+\xi^2}},\quad \frac{\partial z}{\partial\xi}=a\eta,\qquad
\frac{\partial r}{\partial\eta}=-a\eta\sqrt{\frac{1+\xi^2}{1-\eta^2}},\quad \frac{\partial z}{\partial\eta}=a\xi .$$
The scalar product of the two tangent vectors is $-a^2\xi\eta+a^2\xi\eta=0$, so the coordinates are orthogonal. Their squared lengths give the scale factors:
$$h_\xi^2=a^2\,\frac{\xi^2(1-\eta^2)+\eta^2(1+\xi^2)}{1+\xi^2}=a^2\,\frac{\xi^2+\eta^2}{1+\xi^2},$$
$$h_\eta^2=a^2\,\frac{\eta^2(1+\xi^2)+\xi^2(1-\eta^2)}{1-\eta^2}=a^2\,\frac{\xi^2+\eta^2}{1-\eta^2},\qquad h_\psi=r .$$

Try a potential that depends on $\xi$ alone. Current then flows along $\xi$, with density $-\phi'(\xi)/(\rho h_\xi)$. Through the area element $h_\eta h_\psi\,d\eta\,d\psi$ it is
$$dI=-\frac{1}{\rho}\,\frac{h_\eta h_\psi}{h_\xi}\,\phi'(\xi)\,d\eta\,d\psi,$$
$$\frac{h_\eta h_\psi}{h_\xi}=\sqrt{\frac{1+\xi^2}{1-\eta^2}}\;a\sqrt{(1+\xi^2)(1-\eta^2)}=a(1+\xi^2).$$
The variable $\eta$ has cancelled. Charge conservation along every narrow current tube therefore imposes the same equation,
$$\frac{d}{d\xi}\left[(1+\xi^2)\frac{d\phi}{d\xi}\right]=0 .$$
This confirms that the trial form is consistent. Integrating twice gives $\phi=A+B\arctan\xi$. The disc condition gives $A=V$, and $\phi\to0$ as $\xi\to\infty$ gives $B=-2V/\pi$. Thus
$$\phi=V\left(1-\frac2\pi\arctan\xi\right).$$
The free surface is insulating because the normal direction there is that of $\eta$, on which $\phi$ does not depend.

The total current follows from $\phi'=-2V/[\pi(1+\xi^2)]$ and the ranges $0\le\eta\le1$, $0\le\psi<2\pi$:
$$I=\frac{a(1+\xi^2)}{\rho}\,\frac{2V}{\pi(1+\xi^2)}\,(2\pi)=\frac{4aV}{\rho},\qquad R=\frac VI=\frac{\rho}{4a}.$$
This finite current also shows that the energy condition is met, since the total dissipation is $VI$.

At the disc $h_\xi=a\eta=\sqrt{a^2-r^2}$, so the entering current density is
$$J_z(r)=\frac{2V}{\pi\rho\sqrt{a^2-r^2}}=\frac{I}{2\pi a\sqrt{a^2-r^2}} .$$
It diverges at the rim, but the current does not. The current entering inside radius $r$ is
$$I(r)=\int_0^r\frac{I\,2\pi r'\,dr'}{2\pi a\sqrt{a^2-r'^2}}=I\left(1-\sqrt{1-\frac{r^2}{a^2}}\right).$$
Half the current enters outside $r=\sqrt3\,a/2\approx0.866a$.

On the axis $\eta=1$ and $\xi=z/a$. Half the voltage is dropped where $\arctan(z/a)=\pi/4$, at depth $z=a$. The contact radius therefore sets the scale of the sampled depth, but not a sharp limit: at $z=5a$ the potential is still 13 % of $V$. For a doped layer of thickness $t$ lying on material of resistivity $\rho_2$, the error depends on the contrast as well as the thickness. The resistance lies between $\rho/(4a)$ and $\rho_2/(4a)$, so a small contrast gives a small error at any thickness. For $t\gg a$, the image sum used below, with weights $K^m$ and $K=(\rho_2-\rho)/(\rho_2+\rho)$, gives $\Delta R\approx-\rho\ln(1-K)/(2\pi t)$. With $\rho_2=1000\rho$, $R$ is 40 % above $\rho/(4a)$ at $t=10a$ and still 4 % above it at $t=100a$.

## Second derivation: a distribution of surface sources

Now start from a point source on the insulating surface. Its current $I_0$ spreads evenly over a hemisphere, so at distance $d$ the current density is $I_0/(2\pi d^2)$. Integrating the field $\rho I_0/(2\pi d^2)$ inward from infinity gives
$$\phi=\frac{\rho I_0}{2\pi d}.$$
The flow is radial and has no component through the surface away from the source. A distribution of such sources over the disc therefore satisfies Laplace's equation, the insulating condition for $r>a$, and the condition at infinity. What remains is to find a density that makes the disc an equipotential.

Try $J_z=C/\sqrt{a^2-r^2}$. Let $P$ be any point inside the disc, and use polar coordinates $(s,\alpha)$ centred on $P$. The area element $s\,ds\,d\alpha$ cancels the $1/s$ of the source potential:
$$\phi(P)=\frac{\rho}{2\pi}\int d\alpha\int J_z\,ds .$$
Join each pair of opposite rays into one chord through $P$, with $0\le\alpha<\pi$. If the chord passes at distance $p$ from the centre, its half-length is $h=\sqrt{a^2-p^2}$. At distance $v$ from the chord's midpoint, $r^2=p^2+v^2$, so $a^2-r^2=h^2-v^2$. The integral along the chord is
$$\int_{-h}^{h}\frac{C\,dv}{\sqrt{h^2-v^2}}=C\left[\arcsin\frac vh\right]_{-h}^{h}=\pi C .$$
It depends neither on the chord nor on $P$. Integration over $\alpha$ supplies another factor $\pi$:
$$V=\frac{\rho}{2\pi}\,\pi^2C=\frac{\pi\rho C}{2}.$$
The total current is
$$I=\int_0^a\frac{2\pi Cr\,dr}{\sqrt{a^2-r^2}}=2\pi C\left[-\sqrt{a^2-r^2}\right]_0^a=2\pi aC ,$$
and the ratio is
$$R=\frac{\pi\rho C/2}{2\pi aC}=\frac{\rho}{4a}.$$
The dissipation $VI$ is finite, so by uniqueness this is the same solution as before.

## What each derivation assumes

Both derivations use uniform ohmic conduction, an insulating free surface, a distant return and finite energy at the rim. The first additionally needs coordinates in which the disc and the free surface are coordinate surfaces, and a potential that depends on one coordinate. The current density is then an output, and the potential is known throughout the solid. The second needs superposition and the half-space source potential. It takes the density as a trial and justifies it by the chord integral.

The second starting point extends more readily. If the disc is divided into concentric rings of unknown uniform density and the potential is prescribed at one radius in each ring, linear equations determine the currents without a trial density. With 400 rings this gives $Ra/\rho=0.250000$, and the enclosed current fraction differs from the formula by at most $4.1\times10^{-4}$. The same equations can include an interface resistance.

## An interface with its own resistance

Suppose that the metal is at $V$ and the interface has specific contact resistivity $\rho_c$. The semiconductor under the metal is then at $\phi_s=V-\rho_cJ_z$, which is not uniform. The total resistance can be bracketed through the dissipated power.

Compare the actual flow $\mathbf J$ with another divergence-free flow $\mathbf J+\boldsymbol\delta$ that carries the same $I$ and does not cross the free surface. The term linear in $\boldsymbol\delta$ in the power is
$$2\int\rho\,\mathbf J\cdot\boldsymbol\delta\,dV+2\int\rho_cJ_z\delta_z\,dA
=2\int(\phi_s+\rho_cJ_z)\,\delta_z\,dA=2V\int\delta_z\,dA=0 .$$
The first equality uses $\rho\mathbf J=-\nabla\phi$ and the divergence theorem, with the outward normal at the disc along $-z$. The remaining terms are quadratic and non-negative, so the actual flow has the least power at fixed $I$.

For a lower bound, minimize the two parts separately. The bulk power is at least $I^2\rho/(4a)$. The Cauchy–Schwarz inequality, $I^2\le\pi a^2\int J_z^2\,dA$, makes the interface power at least $I^2\rho_c/(\pi a^2)$.

For an upper bound, use a uniform density $J$ as the trial. At the rim of a uniform disc of radius $b$, a chord at angle $\alpha$ to the diameter has length $2b\cos\alpha$, so the potential there is
$$\frac{\rho J}{2\pi}\int_{-\pi/2}^{\pi/2}2b\cos\alpha\,d\alpha=\frac{2\rho Jb}{\pi}.$$
The bulk power is $\int\phi J\,dA$, which counts each pair of source elements twice. Building the disc ring by ring counts each pair once, so
$$\int\phi J\,dA=2\int_0^a\frac{2\rho Jb}{\pi}\,J\,2\pi b\,db=\frac{8\rho J^2a^3}{3}=\frac{8\rho I^2}{3\pi^2a},$$
where the last step uses $J=I/(\pi a^2)$. Therefore
$$\frac{\rho}{4a}+\frac{\rho_c}{\pi a^2}\le R\le\frac{8\rho}{3\pi^2a}+\frac{\rho_c}{\pi a^2}.$$
The coefficients of $\rho/a$ are 0.25 and 0.27019. Adding the ideal spreading resistance to the uniform interface resistance thus gives a lower bound, not the exact total.

## Example: a contact on conductive gallium oxide

Take n-type β-Ga₂O₃ with electron density $n=2\times10^{18}$ cm⁻³, mobility $\mu=70$ cm²/Vs and contact radius 5 µm. With $q$ the elementary charge,
$$\rho=\frac1{qn\mu}=0.04458\ \Omega\,\text{cm},\qquad
R=\frac{0.04458\ \Omega\,\text{cm}}{4(5\times10^{-4}\ \text{cm})}=22.29\ \Omega .$$
At 10 mV the ideal contact carries 0.449 mA. On the axis, half the voltage drops within 5 µm and 90 % within 31.6 µm.

For $\rho_c=10^{-5}$ Ω cm², the interface term is
$$\frac{\rho_c}{\pi a^2}=\frac{10^{-5}\ \Omega\,\text{cm}^2}{\pi(5\times10^{-4}\ \text{cm})^2}=12.73\ \Omega .$$
The bounds on the total are 35.02 and 36.82 Ω. The ring equations give 36.40 Ω, and going from 200 to 400 rings changes this by $7.8\times10^{-6}$ Ω. The total is 63 % above the ideal value.

Direct conversion gives an apparent resistivity
$$4aR=4(5\times10^{-4}\ \text{cm})(36.40\ \Omega)=0.0728\ \Omega\,\text{cm}.$$
With the mobility held at 70 cm²/Vs, the inferred density is $1.22\times10^{18}$ cm⁻³ instead of $2\times10^{18}$ cm⁻³. Read as activation, this would be a false deficit produced by the interface. Subtracting the 12.73 Ω leaves 23.66 Ω, still 6 % above the ideal 22.29 Ω, because the actual current distribution is neither the ideal one, which minimizes the bulk power, nor the uniform one, which minimizes the interface power. Subtraction removes most of the error here, provided that $\rho_c$ is known independently.

The two simple terms are equal when $\rho/(4a)=\rho_c/(\pi a^2)$, at $a=4\rho_c/(\pi\rho)=2.86$ µm. At fixed $\rho$ and $\rho_c$, a larger contact reduces the relative interface term, since that term falls as $1/a^2$ and the spreading term as $1/a$. It also samples greater depth.

## Other limits of the formula

**Finite thickness.** Let a grounded plane lie at depth $t\gg a$. Repeated reflection in the grounded and insulating planes puts images of the contact at $z=\pm2mt$, $m=1,2,\dots$, with signs $(-1)^m$. Seen from the disc they act, to leading order, as point sources:
$$\Delta R\approx\frac{\rho}{2\pi}\,2\sum_{m=1}^{\infty}\frac{(-1)^m}{2mt}=-\frac{\rho\ln2}{2\pi t}.$$
At $t=10a$ this gives $-0.01103\,\rho/a$, against $-0.01101\,\rho/a$ from ring equations that include the finite thickness. For a 500 µm wafer the change in the example is $-0.44$ % of the ideal resistance.

**Anisotropy.** Let the resistivity be $\rho_z$ along the normal and $\rho_r$ in the plane. The coordinate $z'=z\sqrt{\rho_z/\rho_r}$ restores Laplace's equation, and the entering current density becomes
$$J_z=-\frac1{\rho_z}\frac{\partial\phi}{\partial z}=-\frac1{\sqrt{\rho_r\rho_z}}\frac{\partial\phi}{\partial z'} .$$
Hence $R=\sqrt{\rho_r\rho_z}/(4a)$. An illustrative ratio $\rho_z/\rho_r=1.10$ at fixed $\rho_r$ raises $R$ by 4.9 %. β-Ga₂O₃ is monoclinic, so this uniaxial case only indicates the sensitivity.

**Heating.** For constant thermal conductivity $\kappa$ and a thermally insulated surface, including the contact, the temperature rise obeys $\nabla^2T=-|\nabla\phi|^2/(\rho\kappa)$. The solution is $T=(V\phi-\phi^2/2)/(\rho\kappa)$. Its Laplacian is correct because $\nabla^2\phi=0$, and its normal derivative, proportional to $(V-\phi)\,\partial\phi/\partial z$, vanishes on both parts of the surface. The maximum is $V^2/(2\rho\kappa)$. With $\kappa=0.15$ W/(cm K) and 10 mV across the ideal contact it is 7.5 mK.

**Surface depletion.** Let the bare surface bend the bands by 1 eV, or $\psi_s=1$ V. In a fully depleted layer of width $w$ the field falls linearly from $qnw/\varepsilon$ to zero, so $\psi_s=qnw^2/(2\varepsilon)$. With relative permittivity 10, $w=23.5$ nm. Treat this layer as an insulating sheet around a conducting cylinder of height $w$ below the contact. Separate minimization of the power in the cylinder and in the half-space shows that $R$ rises by at least the fraction $4w/(\pi a)$, here 0.60 %. This bound leaves out the crowding of current at the rim of the cylinder, so the actual rise is larger: about 1.1 % for this geometry, nearly twice the bound.

**Local ohmic transport.** A thermal-speed estimate with effective mass $0.28\,m_e$ at 300 K gives a mean free path of about 2.3 nm, or $4.5\times10^{-4}$ of the radius. With 10 mV across the ideal contact, the field one such length inside the rim is $4\times10^{-4}$ MV/cm, far below breakdown fields of the order of MV/cm. The electron density is 0.54 of the effective density of states, so degeneracy is not negligible and the thermal speed is approximate. This does not alter the geometric factor when $\rho$ is the actual local resistivity.

The material inputs are rough values for a conductive β-Ga₂O₃ wafer. Densities of order $10^{18}$ cm⁻³ and wafers about half a millimetre thick are realistic. The contact resistivity depends strongly on processing, and $10^{-5}$ Ω cm² stands for a usable but not especially low-resistance contact. Of the effects sized here, it moves the result most. A real implanted layer can also break the assumption of uniform depth, and its correction requires the resistivity profile. The values for the worked example are in the numerical output below.

## Values computed for the example and the checks

```
TESTS IN SCALED UNITS
ring solution R a/rho, 200 rings: 0.250000
ring solution R a/rho, 400 rings: 0.250000
largest error of enclosed current fraction: 4.1e-04
radius enclosing half the current: 0.8660 a
uniform-flow R a/rho: 0.27019
back-plane shift of R a/rho at t=10a, rings: -0.011008
back-plane shift of R a/rho at t=10a, images: -0.011032
EXAMPLE INPUTS
electron density: 2.0e+18 cm^-3
mobility: 70 cm^2/Vs
contact radius: 5.0 um
wafer thickness: 500 um
contact resistivity: 1.0e-05 ohm cm^2
bias: 10 mV
effective mass: 0.28 m_e
relative permittivity: 10
thermal conductivity: 0.15 W/(cm K)
temperature: 300 K
surface band bending: 1.0 eV
illustrative rho_z/rho_r: 1.10
IDEAL CONTACT
resistivity: 0.04458 ohm cm
spreading resistance: 22.291 ohm
current: 0.4486 mA
depth of 50 % voltage drop: 5.00 um
depth of 90 % voltage drop: 31.57 um
WITH CONTACT RESISTIVITY
interface term rho_c/(pi a^2): 12.732 ohm
lower bound: 35.023 ohm
solved resistance, 400 rings: 36.396 ohm
shift from 200 to 400 rings: 7.8e-06 ohm
upper bound: 36.824 ohm
apparent resistivity 4aR: 0.07279 ohm cm
apparent electron density: 1.225e+18 cm^-3
radius of equal bulk and interface terms: 2.86 um
OTHER NEGLECTED EFFECTS
grounded back plane, change of R: -0.44 %
illustrative anisotropy, change of R: 4.88 %
surface depletion width: 23.5 nm
depletion, increase of R at least: 0.60 %
largest temperature rise: 7.48 mK
mean free path: 2.27 nm
mean free path / radius: 4.5e-04
field one free path inside edge: 4.2e-04 MV/cm
electron density / band density of states: 0.54
```
